**Blakemore approximation tested against the Fermi integral**

The program compares u = n/Nc = F_{1/2}(η) with the Blakemore form 1/(e^{−η} + 0.27), where η is the Fermi level above the band edge in units of kT. It also compares the ratios g = (D/μ)/(kT/q) that follow from them, with D the diffusivity and μ the mobility. It asserts that the Fermi integral agrees with direct quadrature, and that the exact g agrees with a constant-relaxation-time average and with an explicit sum over plane-wave states in a box. Numerical differentiation of the Blakemore density is asserted to reproduce 1/(1 − 0.27u), including values above 1000 close to the pole. The output shows a density error within 3 % up to η ≈ 1.28, but a Blakemore g already 24.5 % too large at the corresponding exact density, u ≈ 1.88. At the pole, u ≈ 3.70, the exact g is 2.19. For rough n-type GaAs parameters at 300 K and 1.5 × 10¹⁸ cm⁻³, g is 2.12 from the Fermi integral and 14.4 from the Blakemore form. The estimated effects of nonparabolicity, L valleys, exchange and donor disorder together lower the exact-band value by about 10 %.

## Program and output

```python
# Result under test: for a parabolic band, u = n/Nc = F_half(eta), and
# g = (D/mu)/(kT/q) = u/(du/deta) is finite at every density, whereas the
# Blakemore form u = 1/(exp(-eta)+gamma), gamma = 0.27, implies
# g = 1/(1-gamma*u), which diverges as u approaches 1/gamma.
# eta = (Fermi level - band edge)/kT; Nc = effective density of states;
# D = diffusivity; mu = mobility. Energies x are in units of kT.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

gamma = 0.27
pole = 1 / gamma


def grid(step):
    t = np.arange(int(round(12 / step)) + 1) * step
    w = np.full(t.size, step)
    w[0] = step / 2
    return t, w


def F_half(eta, step=0.02):
    t, w = grid(step)
    return 4 / np.sqrt(np.pi) * np.sum(w * t**2 * expit(eta - t**2))


def F_minus(eta, step=0.02):
    t, w = grid(step)
    return 2 / np.sqrt(np.pi) * np.sum(w * expit(eta - t**2))


def blake(eta):
    return 1 / (np.exp(-eta) + gamma)


def eta_exact(u):
    return brentq(lambda e: F_half(e) - u, -30, 40, xtol=1e-13)


def g_exact(u, step=0.02):
    e = eta_exact(u)
    return F_half(e, step) / F_minus(e, step)


def g_blake(u):
    return 1 / (1 - gamma * u)


def log_slope_ratio(density, eta, d=1e-3):
    return 2 * d / (np.log(density(eta + d)) - np.log(density(eta - d)))


# Fermi integral against its definition; derivative; kinetic D/mu
for e in (-3.0, 0.0, 1.3, 2.6, 6.0):
    top = max(e, 0) + 45
    direct = 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) * expit(e - x), 0, top, limit=300)[0]
    assert abs(direct / F_half(e) - 1) < 1e-6
    slope = (F_half(e + 1e-3) - F_half(e - 1e-3)) / 2e-3
    assert abs(slope / F_minus(e) - 1) < 1e-6
    # constant relaxation time: D = tau<v^2>/3 over f(1-f), mu = q*tau/m
    edge = lambda x: expit(e - x) * expit(x - e)
    num = quad(lambda x: x**1.5 * edge(x), 0, top, limit=300)[0]
    den = quad(lambda x: x**0.5 * edge(x), 0, top, limit=300)[0]
    assert abs(2 / 3 * num / den / (F_half(e) / F_minus(e)) - 1) < 1e-6

# Blakemore ratio from numerical differentiation, up to close to the pole
for e in (-2.0, 0.0, 2.0, 5.0, 10.0):
    assert abs(log_slope_ratio(blake, e) / g_blake(blake(e)) - 1) < 1e-5
    # one level at energy -ln(gamma) holding 1/gamma states per Nc
    assert abs(pole * expit(e + np.log(gamma)) / blake(e) - 1) < 1e-12
assert log_slope_ratio(blake, 10.0) > 1000 and blake(10.0) < pole

# Limits of the exact ratio and of the density error
c1 = 1 / np.sqrt(8)
c2 = 2 * (3 / 16 - np.sqrt(3) / 9)
assert abs((g_exact(0.05) - 1 - c1 * 0.05) / 0.05**2 - c2) < 5e-5
u30 = F_half(30.0)
g30 = 2 / 3 * (3 * np.sqrt(np.pi) * u30 / 4)**(2 / 3)
assert abs(g30 / (u30 / F_minus(30.0)) - 1) < 2e-3


def err(e):
    return blake(e) / F_half(e) - 1


assert abs(err(-8.0) / np.exp(-8.0) - (c1 - gamma)) < 1e-3
best = minimize_scalar(lambda e: -err(e), bounds=(-4, 1), method="bounded")
e_zero = brentq(err, 0, 1.3)
e_3 = brentq(lambda e: err(e) + 0.03, e_zero, 4)
e_10 = brentq(lambda e: err(e) + 0.10, e_zero, 6)
scan = np.array([err(e) for e in np.linspace(-12, e_3, 300)])
assert np.max(np.abs(scan)) < max(0.03, -best.fun) + 1e-6


def gerr(u):
    return g_blake(u) / g_exact(u) - 1


low = minimize_scalar(gerr, bounds=(0.02, 1.0), method="bounded")
u_same = brentq(gerr, 0.3, 2)
u_g10 = brentq(lambda u: gerr(u) - 0.10, u_same, 3.5)
assert u_g10 < F_half(e_3)  # D/mu fails before the density does

# Example: rough parameters of n-type GaAs
T, mass, eps_r, mobility = 300.0, 0.067, 12.9, 2500.0
alpha, L_gap, L_mass = 0.6, 0.29, 0.56   # 1/eV, eV, electron masses
n = 1.5e18                               # cm^-3
kT = sc.k * T / sc.e                     # eV


def Nc_of(temp, m):
    return 2e-6 * (m * sc.m_e * sc.k * temp
                   / (2 * np.pi * sc.hbar**2))**1.5


Nc = Nc_of(T, mass)
u = n / Nc
eta = eta_exact(u)
g = g_exact(u)
eta_B = -np.log(1 / u - gamma)
assert abs(blake(eta_B) / u - 1) < 1e-10

# Screening length and plane-wave count in a periodic box
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9   # eV nm
n_nm = n * 1e-21
screen = np.sqrt(kT * g / (4 * np.pi * coul * n_nm))     # nm
box = 200.0                                              # nm
unit = (2 * np.pi * sc.hbar / (box * 1e-9))**2 / (
    2 * mass * sc.m_e * sc.k * T)
m_max = int(np.ceil(np.sqrt(45 / unit)))
i2 = np.arange(-m_max, m_max + 1)**2
x_box = unit * (i2[:, None, None] + i2[None, :, None] + i2[None, None, :])
f_box = expit(eta - x_box)
number = 2 * f_box.sum()
variance = 2 * (f_box * (1 - f_box)).sum()
assert abs(number / box**3 / n_nm - 1) < 1e-7
assert abs(number / variance / g - 1) < 1e-7
screen_box = np.sqrt(kT * box**3 / (4 * np.pi * coul * variance))
assert abs(screen_box / screen - 1) < 1e-7

# Neglected effects at the example's density
a = alpha * kT


def nonparabolic(e):
    k, w = grid(0.02)
    energy = (np.sqrt(1 + 4 * a * k**2) - 1) / (2 * a)
    return 4 / np.sqrt(np.pi) * np.sum(w * k**2 * expit(e - energy))


def L_part(e):
    return (L_mass / mass)**1.5 * F_half(e - L_gap / kT)


sigma = coul * np.sqrt(2 * np.pi * n_nm * screen)        # eV
sigma2 = n_nm * quad(lambda r: 4 * np.pi * r**2 * (
    coul * np.exp(-r / screen) / r)**2, 0, 30 * screen, limit=200)[0]
assert abs(sigma2 / sigma**2 - 1) < 1e-6
z, wz = np.polynomial.hermite.hermgauss(32)


def smeared(density, e):
    shifts = np.sqrt(2) * sigma / kT * z
    return sum(w * density(e + s) for w, s in zip(wz, shifts)) / np.sqrt(np.pi)


def g_model(density):
    e = brentq(lambda y: density(y) - u, -10, 15, xtol=1e-12)
    return log_slope_ratio(density, e)


assert abs(g_model(F_half) / g - 1) < 1e-6
g_np = g_model(nonparabolic)
g_L = g_model(lambda e: F_half(e) + L_part(e))
g_sm = g_model(lambda e: smeared(F_half, e))
kF = (3 * np.pi**2 * n_nm)**(1 / 3)
mu_x = -coul * kF / np.pi                                # eV, at T = 0
shell = quad(lambda y: y * np.log((1 + y) / (1 - y)), 0, 1)[0]
fock = -4 * np.pi * coul * 2 * np.pi / (2 * np.pi)**3 * kF * shell
assert abs(fock / mu_x - 1) < 1e-6
dg_x = mu_x / 3 / kT
g_all = dg_x + g_model(
    lambda e: smeared(lambda y: nonparabolic(y) + L_part(y), e))
assert abs(g_all / g - 1) < 0.3 and g_blake(u) / g > 3
bohr = sc.physical_constants["Bohr radius"][0] * 1e9 * eps_r / mass
mott = n_nm**(1 / 3) * bohr
assert mott > 0.25

print("eta, exact n/Nc, Blakemore n/Nc, error in %")
for e in (-4.0, -2.0, 0.0, 1.0, 2.0, 3.0, 5.0):
    print(f"{e:5.1f} {F_half(e):9.5f} {blake(e):9.5f} {100*err(e):8.2f}")
print(f"largest positive error {-100*best.fun:.2f} % at eta {best.x:.3f}")
print(f"zero error at eta {e_zero:.3f}, n/Nc {F_half(e_zero):.3f}")
print(f"error -3 % at eta {e_3:.3f}, exact n/Nc {F_half(e_3):.3f}")
print(f"error -10 % at eta {e_10:.3f}, exact n/Nc {F_half(e_10):.3f}")
print("n/Nc, exact g, Blakemore g  [g = (D/mu)/(kT/q)]")
for v in (0.5, 1.0, 2.0, 3.0, 3.5, 3.7):
    print(f"{v:5.2f} {g_exact(v):8.4f} {g_blake(v):10.4f}")
print(f"g error lowest {100*low.fun:.2f} % at n/Nc {low.x:.3f}")
print(f"g curves cross at n/Nc {u_same:.3f}; +10 % at {u_g10:.3f}")
u3 = F_half(e_3)
print(f"g error at exact n/Nc {u3:.3f}: {100*gerr(u3):.1f} %")
print(f"pole 1/gamma: n/Nc = {pole:.4f}; single level at {-np.log(gamma):.4f} kT")
print(f"exact there: eta {eta_exact(pole):.4f}, g {g_exact(pole):.4f}")
print(f"Blakemore n/Nc at that eta: {blake(eta_exact(pole)):.4f}")
print(f"series coefficients of g: {c1:.5f}, {c2:.5f}")
print(f"series g at the pole density: {1+c1*pole+c2*pole**2:.4f}")
print(f"pole if gamma = 1/sqrt(8): n/Nc = {1/c1:.4f}")
print(f"GaAs, rough: mass {mass} m_e, eps_r {eps_r}, T {T:.0f} K")
print(f"kT = {1e3*kT:.3f} meV, Nc = {Nc:.4e} cm^-3")
for temp in (77.0, 300.0, 400.0):
    print(f"pole density at {temp:.0f} K: {pole*Nc_of(temp, mass):.3e} cm^-3")
print("n in cm^-3, n/Nc, exact D/mu in mV, Blakemore D/mu in mV")
for dens in (1e17, 5e17, 1e18, 1.5e18, 2e18):
    v = dens / Nc
    print(f"{dens:.1e} {v:.4f} {1e3*kT*g_exact(v):.2f} {1e3*kT*g_blake(v):.2f}")
print(f"main case n = {n:.1e} cm^-3: g exact {g:.4f}, Blakemore {g_blake(u):.3f}")
print(f"E_F-E_c: exact {1e3*kT*eta:.2f}, Blakemore {1e3*kT*eta_B:.2f} meV")
print(f"D at {mobility:.0f} cm2/Vs: exact {mobility*kT*g:.1f} cm2/s")
print(f"D from Blakemore: {mobility*kT*g_blake(u):.1f} cm2/s")
s1 = abs(g_exact(u, 0.4) - g_exact(u, 0.2))
s2 = abs(g_exact(u, 0.02) - g_exact(u, 0.01))
assert s2 < 1e-10
print(f"mesh shift of g: 0.4->0.2 {s1:.1e}; 0.02->0.01 {s2:.1e}")
print(f"nonparabolicity {alpha} /eV: g = {g_np:.4f} ({100*(g_np/g-1):.1f} %)")
print(f"L valleys {L_gap} eV up, mass {L_mass}: g = {g_L:.4f} ({100*(g_L/g-1):.2f} %)")
print(f"exchange at T=0: {1e3*mu_x:.2f} meV, g shift {dg_x:.4f} ({100*dg_x/g:.1f} %)")
print(f"screening length {screen:.2f} nm, wavelength {2*np.pi/kF:.1f} nm")
print(f"donor disorder {1e3*sigma:.1f} meV: g = {g_sm:.4f} ({100*(g_sm/g-1):.1f} %)")
print(f"all four together: g = {g_all:.4f} ({100*(g_all/g-1):.1f} %)")
print(f"n^(1/3) a_B = {mott:.3f} (rough Mott value 0.25)")
print("all assertions hold")
```

Printed output:

```
eta, exact n/Nc, Blakemore n/Nc, error in %
 -4.0   0.01820   0.01823     0.15
 -2.0   0.12930   0.13056     0.98
  0.0   0.76515   0.78740     2.91
  1.0   1.57564   1.56769    -0.50
  2.0   2.82372   2.46709   -12.63
  3.0   4.48755   3.12708   -30.32
  5.0   8.84421   3.61353   -59.14
largest positive error 2.92 % at eta -0.087
zero error at eta 0.929, n/Nc 1.504
error -3 % at eta 1.282, exact n/Nc 1.883
error -10 % at eta 1.831, exact n/Nc 2.583
n/Nc, exact g, Blakemore g  [g = (D/mu)/(kT/q)]
 0.50   1.1744     1.1561
 1.00   1.3441     1.3699
 2.00   1.6708     2.1739
 3.00   1.9823     5.2632
 3.50   2.1328    18.1818
 3.70   2.1922  1000.0000
g error lowest -1.65 % at n/Nc 0.404
g curves cross at n/Nc 0.812; +10 % at 1.447
g error at exact n/Nc 1.883: 24.5 %
pole 1/gamma: n/Nc = 3.7037; single level at 1.3093 kT
exact there: eta 2.5577, g 2.1933
Blakemore n/Nc at that eta: 2.8778
series coefficients of g: 0.35355, -0.00990
series g at the pole density: 2.1737
pole if gamma = 1/sqrt(8): n/Nc = 2.8284
GaAs, rough: mass 0.067 m_e, eps_r 12.9, T 300 K
kT = 25.852 meV, Nc = 4.3520e+17 cm^-3
pole density at 77 K: 2.096e+17 cm^-3
pole density at 300 K: 1.612e+18 cm^-3
pole density at 400 K: 2.482e+18 cm^-3
n in cm^-3, n/Nc, exact D/mu in mV, Blakemore D/mu in mV
1.0e+17 0.2298 27.94 27.56
5.0e+17 1.1489 36.03 37.48
1.0e+18 2.2978 45.63 68.11
1.5e+18 3.4467 54.73 372.60
2.0e+18 4.5956 63.39 -107.35
main case n = 1.5e+18 cm^-3: g exact 2.1170, Blakemore 14.413
E_F-E_c: exact 62.12, Blakemore 100.97 meV
D at 2500 cm2/Vs: exact 136.8 cm2/s
D from Blakemore: 931.5 cm2/s
mesh shift of g: 0.4->0.2 6.2e-06; 0.02->0.01 0.0e+00
nonparabolicity 0.6 /eV: g = 1.9765 (-6.6 %)
L valleys 0.29 eV up, mass 0.56: g = 2.1134 (-0.17 %)
exchange at T=0: -12.58 meV, g shift -0.1622 (-7.7 %)
screening length 5.10 nm, wavelength 17.7 nm
donor disorder 24.5 meV: g = 2.2064 (4.2 %)
all four together: g = 1.8977 (-10.4 %)
n^(1/3) a_B = 1.166 (rough Mott value 0.25)
all assertions hold
```
